# Maximum Electron Temperature of a Metallic Breakdown Filament: Two Derivations: a program that tests the result

```python
"""Maximum electron temperature of a diffusive metallic breakdown filament.

Result under test: T_max^2 = T0^2 + V^2/(4 L), for any filament shape.
T0: temperature of both contacts; V: voltage between them;
L = (pi^2/3)(k/e)^2: Lorenz number; sigma: electrical conductivity;
kappa = L sigma T: electronic thermal conductivity.
The local law is T^2 = T0^2 + phi (V-phi)/L, phi being the potential.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import expit, k0, k1

k_B, e, hbar, m_e = const.k, const.e, const.hbar, const.m_e
lorenz = np.pi**2 / 3 * (k_B / e)**2
T0, V = 300.0, 0.3
resistivity = 1.0e-6
sigma_ref = 1 / resistivity
T_formula = np.sqrt(T0**2 + V**2 / (4 * lorenz))


def thermal_weight(x):
    """Minus the derivative of the Fermi function, x = (E-mu)/(kT)."""
    return expit(x) * expit(-x)


# Lorenz number from the transport integral.
second_moment = quad(lambda x: x*x*thermal_weight(x), -40, 40,
                     points=[0], limit=200)[0]
assert abs(second_moment * (k_B/e)**2 / lorenz - 1) < 1e-8


def network_solve(i, j, conductance, source, fixed, fixed_values):
    """Solve a steady conservation law on a network of cells."""
    n = len(source)
    diagonal = (np.bincount(i, conductance, n)
                + np.bincount(j, conductance, n))
    nodes = np.arange(n)
    matrix = coo_matrix(
        (np.r_[diagonal, -conductance, -conductance],
         (np.r_[nodes, i, j], np.r_[nodes, j, i])), shape=(n, n)).tocsr()
    free = ~fixed
    answer = fixed_values.copy()
    rhs = source[free] - matrix[free][:, fixed] @ fixed_values[fixed]
    answer[free] = spsolve(matrix[free][:, free].tocsc(), rhs)
    return answer


def harmonic_mean(values, i, j):
    return 2 * values[i] * values[j] / (values[i] + values[j])


def solve_shape(mask, sigma_map, lattice_conductivity=0.0):
    """Coupled electrical and thermal problem, insulated side faces."""
    index = np.full(mask.shape, -1)
    index[mask] = np.arange(mask.sum())
    across = mask[:, :-1] & mask[:, 1:]
    along = mask[:-1] & mask[1:]
    i = np.r_[index[:, :-1][across], index[:-1][along]]
    j = np.r_[index[:, 1:][across], index[1:][along]]
    row = np.nonzero(mask)[0]
    last = mask.shape[0] - 1
    fixed = (row == 0) | (row == last)
    phi_contact = np.where(row == last, V, 0.0)
    n = len(row)
    T = np.full(n, 2 * T0)
    T[fixed] = T0
    for _ in range(35):
        sigma = sigma_map[mask] / (1 + (T - T0) / 1000)
        g = harmonic_mean(sigma, i, j)
        phi = network_solve(i, j, g, np.zeros(n), fixed, phi_contact)
        link_heat = 0.5 * g * (phi[i] - phi[j])**2
        heat = np.bincount(i, link_heat, n) + np.bincount(j, link_heat, n)
        kappa = lorenz * sigma * T + lattice_conductivity
        T_new = network_solve(i, j, harmonic_mean(kappa, i, j), heat,
                              fixed, np.full(n, T0))
        change = np.max(np.abs(T_new / T - 1))
        T = np.sqrt(T * T_new)
    assert change < 1e-5
    return phi, T


y, x = np.mgrid[0:61, 0:41]
uniform = np.full(x.shape, sigma_ref)
uneven = sigma_ref * np.exp(-1 + 0.8 * np.sin(0.3*x + 0.2*y))
shapes = {
    "straight bar": (np.abs(x - 20) <= 6, uniform),
    "off-centre hourglass": (
        np.abs(x - 20) <= 4 + 12*((y - 22)/38)**2, uniform),
    "bent, inhomogeneous": (
        np.abs(x - 20 - 8*np.sin(2*np.pi*y/60)) <= 7, uneven),
}
shape_T, control_T = {}, {}
lattice_k = 5.0
for name, (mask, sigma_map) in shapes.items():
    phi, T = solve_shape(mask, sigma_map)
    local_law = np.sqrt(T0**2 + phi*(V - phi)/lorenz)
    assert np.max(np.abs(T/local_law - 1)) < 0.03  # finite cell size
    assert abs(T.max()/T_formula - 1) < 0.01       # finite cell size
    shape_T[name] = T.max()
    control_T[name] = solve_shape(mask, sigma_map, lattice_k)[1].max()
# Added lattice conduction must spoil the common maximum.
assert control_T["straight bar"] - control_T["bent, inhomogeneous"] > 20


def effective_temperature(fraction):
    """Temperature with the energy content of a two-step distribution."""
    kT = k_B * T0 / e
    left, right = fraction * V, -(1 - fraction) * V

    def excess(energy):
        f = ((1 - fraction) * expit(-(energy - left)/kT)
             + fraction * expit(-(energy - right)/kT))
        return energy * (f - (energy < 0))

    content = quad(excess, -2, 2, points=sorted([left, 0, right]),
                   limit=300)[0]
    return np.sqrt(6 * content) / np.pi * e / k_B


T_two_step = effective_temperature(0.5)
for fraction in (0.2, 0.5):
    expected = np.sqrt(T0**2 + fraction*(1 - fraction)*V**2/lorenz)
    assert abs(effective_temperature(fraction)/expected - 1) < 1e-5


def oxide_loss(length, radius, oxide_k):
    """Fundamental-mode heat loss per filament volume and kelvin."""
    q = np.pi / length
    return 2 * oxide_k * q * k1(q*radius) / k0(q*radius) / radius


def radial_loss(length, radius, oxide_k):
    """The same loss from a numerical radial heat equation."""
    q = np.pi / length
    r = np.linspace(radius, radius + 14/q, 4001)
    h = r[1] - r[0]
    inner = r[1:-1]
    lower, upper = inner - h/2, inner + h/2
    bands = np.zeros((3, len(inner)))
    bands[0, 1:] = -upper[:-1]
    bands[1] = lower + upper + q*q*h*h*inner
    bands[2, :-1] = -lower[1:]
    rhs = np.zeros(len(inner))
    rhs[0] = lower[0]
    theta = np.r_[1, solve_banded((1, 1), bands, rhs), 0]
    flux = oxide_k * q*q * trapezoid(r*theta, r) / radius
    return 2 * flux / radius


def diffusion_matrix(face_conductivity, spacing):
    k = face_conductivity
    return (np.diag(k[:-1] + k[1:]) - np.diag(k[1:-1], 1)
            - np.diag(k[1:-1], -1)) / spacing**2


def two_temperature(length, radius, coupling, lattice_k, oxide_k):
    """Electron and lattice profiles in a uniform cylinder."""
    cells = 120
    h = length / cells
    n = cells - 1
    electrons = np.full(n, 2*T0)
    loss = oxide_loss(length, radius, oxide_k)
    identity = np.eye(n)
    lattice_matrix = (diffusion_matrix(np.full(cells, lattice_k), h)
                      + (coupling + loss)*identity)
    rhs = np.r_[np.full(n, sigma_ref*(V/length)**2), np.zeros(n)]
    for _ in range(60):
        full = np.r_[T0, electrons, T0]
        k_face = lorenz * sigma_ref * (full[1:] + full[:-1]) / 2
        electron_matrix = diffusion_matrix(k_face, h) + coupling*identity
        matrix = np.block([[electron_matrix, -coupling*identity],
                           [-coupling*identity, lattice_matrix]])
        rise = np.linalg.solve(matrix, rhs)
        new = T0 + rise[:n]
        change = np.max(np.abs(new/electrons - 1))
        electrons = np.sqrt(electrons * new)
    assert change < 1e-7
    lattice = T0 + rise[n:]
    assert np.min(electrons - lattice) > -1e-3
    return electrons.max(), lattice.max()


coupling, oxide_k = 3e17, 1.4
cases = {"thin": (5e-9, 2e-9), "thick": (100e-9, 50e-9)}
heat_result = {}
for name, (length, radius) in cases.items():
    assert abs(radial_loss(length, radius, oxide_k)
               / oxide_loss(length, radius, oxide_k) - 1) < 1e-3
    isolated = two_temperature(length, radius, 0.0, lattice_k, oxide_k)[0]
    assert abs(isolated/T_formula - 1) < 1e-5
    heat_result[name] = two_temperature(
        length, radius, coupling, lattice_k, oxide_k)
    assert heat_result[name][0] < T_formula
thin_e, thin_l = heat_result["thin"]
thick_e, thick_l = heat_result["thick"]
assert (thin_l - T0) < 0.3*(thin_e - T0)
assert thick_l > 0.9*thick_e
thin_strong = two_temperature(*cases["thin"], 10*coupling,
                              lattice_k, oxide_k)
thick_no_oxide = two_temperature(*cases["thick"], coupling,
                                 lattice_k, 0.0)

# Free-electron estimates of the neglected transport effects.
density = 5e28
k_F = (3*np.pi**2*density)**(1/3)
v_F = hbar*k_F/m_e
E_F = (hbar*k_F)**2/(2*m_e)
mean_free_path = hbar*k_F/(density*e**2*resistivity)
diffusivity = v_F*mean_free_path/3
tau_ee = hbar*E_F/(k_B*T_formula)**2
electrode_resistivity = 1e-7
electrical = {}
for name, (length, radius) in cases.items():
    area = np.pi*radius**2
    R_wire = resistivity*length/area
    R_spread = 2*electrode_resistivity/(4*radius)
    modes = k_F**2*area/(4*np.pi)
    R_ballistic = const.h/(2*e**2*modes)
    kinetic = 4*resistivity*mean_free_path/(3*area)
    assert abs(R_ballistic/kinetic - 1) < 1e-8
    current = V/(R_wire + R_spread + R_ballistic)
    dwell = length**2/(np.pi**2*diffusivity)
    electrical[name] = R_wire, R_spread, R_ballistic, current, dwell
# Centre potential of a disc carrying the equipotential current profile.
disc_factor = quad(lambda angle: 1/(2*np.pi), 0, np.pi/2)[0]
assert abs(disc_factor - 1/4) < 1e-12

# Energy-dependent conductivity, proportional to E at fixed free path.
t = k_B*T_formula/E_F
moments = [quad(lambda z, p=p: (1 + t*z)*z**p*thermal_weight(z),
                -40, 40, points=[0], limit=200)[0] for p in range(3)]
lorenz_ratio = ((moments[2]/moments[0] - (moments[1]/moments[0])**2)
                * (k_B/e)**2/lorenz)
seebeck = k_B/e*moments[1]/moments[0]
s = seebeck/T_formula
# Thomson heat in the variable u = T^2/2 against electrical potential.
intervals = 4000
step = V/intervals
bands = np.zeros((3, intervals - 1))
bands[0, 1:] = lorenz/step**2 + s/(2*step)
bands[1] = -2*lorenz/step**2
bands[2, :-1] = lorenz/step**2 - s/(2*step)
u_rise = solve_banded((1, 1), bands, -np.ones(intervals - 1))
T_thomson = np.sqrt(T0**2 + 2*u_rise.max())
assert abs(T_thomson/T_formula - 1) < 0.01

T_target = 1700.0
V_target = 2*np.sqrt(lorenz*(T_target**2 - T0**2))
print(f"Lorenz number: {lorenz:.4e} V^2/K^2")
print(f"High-voltage slope 1/(2 sqrt(L)): {1/(2*np.sqrt(lorenz)):.1f} K/V")
print(f"Contact temperature: {T0:.0f} K; voltage: {V:.2f} V")
print(f"Ideal maximum temperature: {T_formula:.1f} K")
print(f"Voltage for {T_target:.0f} K: {V_target:.3f} V")
for name in shapes:
    print(f"Numerical maximum, {name}: {shape_T[name]:.1f} K")
    print(f"  with lattice conduction: {control_T[name]:.1f} K")
print(f"Two-step distribution, midpoint: {T_two_step:.1f} K")
print(f"Filament resistivity: {resistivity*1e8:.0f} uOhm cm")
print(f"Electrode resistivity: {electrode_resistivity*1e8:.0f} uOhm cm")
print(f"Lattice conductivity: {lattice_k:.1f} W/(m K)")
print(f"Oxide conductivity: {oxide_k:.1f} W/(m K)")
print(f"Electron-phonon coupling: {coupling:.1e} W/(m^3 K)")
for name, (length, radius) in cases.items():
    R_wire, R_spread, R_ballistic, current, dwell = electrical[name]
    hot_e, hot_l = heat_result[name]
    print(f"{name}: length {length*1e9:.0f} nm, radius {radius*1e9:.0f} nm")
    print(f"  filament resistance: {R_wire:.2f} Ohm")
    print(f"  electrode spreading resistance: {R_spread:.2f} Ohm")
    print(f"  ballistic contact resistance: {R_ballistic:.2f} Ohm")
    print(f"  estimated current: {current*1e3:.3f} mA")
    print(f"  electron diffusion time: {dwell*1e15:.2f} fs")
    print(f"  electron maximum with losses: {hot_e:.1f} K")
    print(f"  lattice maximum with losses: {hot_l:.1f} K")
print(f"thin, tenfold coupling, electrons: {thin_strong[0]:.1f} K")
print(f"thin, tenfold coupling, lattice: {thin_strong[1]:.1f} K")
print(f"thick, no oxide loss, electrons: {thick_no_oxide[0]:.1f} K")
print(f"thick, no oxide loss, lattice: {thick_no_oxide[1]:.1f} K")
print(f"Electron density: {density*1e-6:.1e} cm^-3")
print(f"Fermi energy: {E_F/e:.2f} eV")
print(f"Mean free path: {mean_free_path*1e9:.2f} nm")
print(f"Electron-electron time, rough: {tau_ee*1e15:.0f} fs")
print(f"Lorenz number correction: {(lorenz_ratio-1)*100:.3f} %")
print(f"Seebeck magnitude at maximum: {seebeck*1e6:.2f} uV/K")
print(f"Thomson shift of maximum: {T_thomson-T_formula:.4f} K")
print("success")
```

Running it gives:

```
Lorenz number: 2.4430e-08 V^2/K^2
High-voltage slope 1/(2 sqrt(L)): 3199.0 K/V
Contact temperature: 300 K; voltage: 0.30 V
Ideal maximum temperature: 1005.5 K
Voltage for 1700 K: 0.523 V
Numerical maximum, straight bar: 1005.8 K
  with lattice conduction: 850.7 K
Numerical maximum, off-centre hourglass: 1005.4 K
  with lattice conduction: 850.4 K
Numerical maximum, bent, inhomogeneous: 1006.4 K
  with lattice conduction: 691.2 K
Two-step distribution, midpoint: 1005.5 K
Filament resistivity: 100 uOhm cm
Electrode resistivity: 10 uOhm cm
Lattice conductivity: 5.0 W/(m K)
Oxide conductivity: 1.4 W/(m K)
Electron-phonon coupling: 3.0e+17 W/(m^3 K)
thin: length 5 nm, radius 2 nm
  filament resistance: 397.89 Ohm
  electrode spreading resistance: 25.00 Ohm
  ballistic contact resistance: 99.36 Ohm
  estimated current: 0.574 mA
  electron diffusion time: 6.15 fs
  electron maximum with losses: 984.3 K
  lattice maximum with losses: 363.8 K
thick: length 100 nm, radius 50 nm
  filament resistance: 12.73 Ohm
  electrode spreading resistance: 1.00 Ohm
  ballistic contact resistance: 0.16 Ohm
  estimated current: 21.596 mA
  electron diffusion time: 2460.11 fs
  electron maximum with losses: 832.2 K
  lattice maximum with losses: 823.1 K
thin, tenfold coupling, electrons: 897.8 K
thin, tenfold coupling, lattice: 609.6 K
thick, no oxide loss, electrons: 880.7 K
thick, no oxide loss, lattice: 875.0 K
Electron density: 5.0e+22 cm^-3
Fermi energy: 4.95 eV
Mean free path: 0.94 nm
Electron-electron time, rough: 434 fs
Lorenz number correction: -0.101 %
Seebeck magnitude at maximum: 4.96 uV/K
Thomson shift of maximum: -0.0234 K
success
```
